# Electron spill into the vacuum of a charged periodic slab: a numerical check

```python
"""
Result under test (Hartree atomic units).
A metal slab (thickness d) with sigma extra electrons per area sits in a
periodic cell of height L = d + w, with uniform positive background sigma/L.
In the vacuum (width w, u measured from its middle) the electron energy is
    V(u) = E_F + W - omega^2 w^2/8 + omega^2 u^2/2,  omega^2 = 4 pi sigma/L,
W = work function.  Electrons spill into this well when its lowest level
reaches E_F:  omega^2 w^2/8 - omega/2 = W.
Also tested: the electrical surface plane, the charge-sloshing eigenvalue
1 + lambda after the spill, and the earlier onset caused by local exchange.
Energies are measured from E_F = 0.
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.constants import physical_constants

pi = np.pi
bohr_nm = physical_constants["Bohr radius"][0] * 1e9

work = 0.15        # work function, hartree
slab = 15.0        # slab thickness, bohr
vac = 40.0         # vacuum thickness, bohr
area = 30.0        # surface cell area, bohr^2


def frequency(sigma, w):
    return np.sqrt(4 * pi * sigma / (w + slab))


def bare_level(sigma, w):
    """Lowest level of the empty vacuum well relative to E_F."""
    om = frequency(sigma, w)
    return work - om**2 * w**2 / 8 + om / 2


def critical_sigma(w):
    om = 2 * (1 + np.sqrt(1 + 2 * work * w**2)) / w**2
    return (w + slab) * om**2 / (4 * pi)


sigma_c = critical_sigma(vac)
omega_c = frequency(sigma_c, vac)
sigma_classical = 2 * work * (vac + slab) / (pi * vac**2)

# --- Test 1: electrostatics of a linearly screening slab, half cell ---------
step = 0.05
count = int(round((slab + vac) / 2 / step))
x = (np.arange(count) + 0.5) * step          # x = 0 is the slab centre
inside = x < slab / 2
screen = 1.5                                 # inverse screening length
rho_b = sigma_c / (slab + vac)
lap = (np.diag(-2 * np.ones(count)) + np.diag(np.ones(count - 1), 1)
       + np.diag(np.ones(count - 1), -1))
lap[0, 0] = lap[-1, -1] = -1                 # zero slope at both ends
lap /= step**2
v_slab = np.linalg.solve(lap - np.diag(screen**2 * inside),
                         4 * pi * rho_b * np.ones(count))
n_ind = -screen**2 * v_slab * inside / (4 * pi)
excess = (n_ind - rho_b) * inside
centroid = np.sum(excess * x) / np.sum(excess)
w_eff = slab + vac - 2 * centroid
depth_numeric = -v_slab[-1]
depth_plane = omega_c**2 * w_eff**2 / 8
depth_edge = omega_c**2 * vac**2 / 8
face_charge = np.sum(excess) * step
assert abs(n_ind[0] / rho_b - 1) < 1e-2      # interior cancels background
assert abs(face_charge / (sigma_c * vac / (2 * (slab + vac))) - 1) < 1e-6
# remaining difference is second order in (plane shift)/(vacuum width)
assert abs(depth_plane / depth_numeric - 1) < 5e-3
assert abs(depth_edge / depth_numeric - 1) > 3e-2


# --- Test 2: threshold from diagonalization with a finite slab well ---------
def vacuum_state_energy(sigma):
    om = frequency(sigma, vac)
    u = (slab + vac) / 2 - x
    pot = np.where(inside, -0.3,
                   work - om**2 * vac**2 / 8 + om**2 * u**2 / 2)
    diag = 1 / step**2 + pot
    diag[0] -= 0.5 / step**2
    diag[-1] -= 0.5 / step**2
    off = -0.5 / step**2 * np.ones(count - 1)
    energies, states = eigh_tridiagonal(diag, off, select="v",
                                        select_range=(-0.3, 0.08))
    weight = np.sum(states[~inside]**2, axis=0)
    return energies[np.where(weight > 0.5)[0][0]]


sigma_diag = brentq(vacuum_state_energy, 0.8 * sigma_c, 1.2 * sigma_c,
                    xtol=1e-9)
# tunnelling into the slab shifts the level slightly
assert abs(sigma_diag / sigma_c - 1) < 1e-2

# --- Critical vacuum at fixed charge, and trend with vacuum -----------------
sigma_fixed = 0.002
w_crit = brentq(lambda w: bare_level(sigma_fixed, w), 5, 1000)
a_len = 2 * work / (pi * sigma_fixed)
w_classical = a_len / 2 + np.sqrt(a_len**2 / 4 + a_len * slab)
assert abs(critical_sigma(w_crit) / sigma_fixed - 1) < 1e-8
root = brentq(lambda w: pi * sigma_fixed * w**2 / (2 * (w + slab)) - work,
              5, 1000)
assert abs(root / w_classical - 1) < 1e-8
widths = [20.0, 40.0, 80.0, 160.0]
thresholds = [critical_sigma(w) for w in widths]
assert all(np.diff(thresholds) < 0)
far = 1e5
assert abs(critical_sigma(far) / (2 * work / (pi * far)) - 1) < 1e-3

# --- Self-consistent vacuum well between two ideal metal faces --------------
h = 0.2
points = int(round(vac / h)) - 1
u = -vac / 2 + h * np.arange(1, points + 1)
minus_lap = (np.diag(2 * np.ones(points)) - np.diag(np.ones(points - 1), 1)
             - np.diag(np.ones(points - 1), -1)) / h**2
green = 4 * pi * np.linalg.inv(minus_lap)
hop = -0.5 / h**2 * np.ones(points - 1)


def output_density(n, sigma, exchange):
    om = frequency(sigma, vac)
    pot = work + om**2 * (u**2 - vac**2 / 4) / 2 + green @ n
    if exchange:
        pot = pot - np.cbrt(3 * np.maximum(n, 0) / pi)
    e, psi = eigh_tridiagonal(1 / h**2 + pot, hop, select="i",
                              select_range=(0, 0))
    return max(-e[0], 0.0) / pi * psi[:, 0]**2 / h


def iterate(n, sigma, alpha, steps, exchange=False):
    residuals = []
    for _ in range(steps):
        change = output_density(n, sigma, exchange) - n
        residuals.append(np.sum(np.abs(change)) * h)
        n = n + alpha * change
    return n, np.array(residuals)


# --- Test 3: population and sloshing eigenvalue just past threshold ---------
sigma_past = 1.02 * sigma_c
omega_past = frequency(sigma_past, vac)
lam = vac - np.sqrt(8 / (pi * omega_past))
spilled_formula = -bare_level(sigma_past, vac) / (pi * (1 + lam))
n_fix, res = iterate(np.zeros(points), sigma_past, 1.5 / (1 + lam), 500)
spilled = np.sum(n_fix) * h
assert res[-1] < 1e-5 * spilled
assert abs(spilled / spilled_formula - 1) < 0.03   # first order in density
kicked = n_fix * (1 + 1e-4)
alpha_bad = 2.2 / (1 + lam)
_, res_bad = iterate(kicked, sigma_past, alpha_bad, 20)
_, res_good = iterate(kicked, sigma_past, 1.8 / (1 + lam), 20)
growth = res_bad[-1] / res_bad[-2]
eigen_measured = (1 + growth) / alpha_bad
assert growth > 1 and res_good[-1] < 0.1 * res_good[0]
assert abs(eigen_measured / (1 + lam) - 1) < 0.05

# --- Test 4: local exchange permits a filled well below threshold -----------
lam_c = vac - np.sqrt(8 / (pi * omega_c))
c_x = (3 / pi)**(1 / 3) * (omega_c / pi)**(1 / 6) * np.sqrt(0.75)
shift = 2 * c_x / 3 * np.sqrt(c_x / (3 * pi * (1 + lam_c)))
ratio_formula = brentq(lambda r: bare_level(r * sigma_c, vac) - shift,
                       0.5, 1.0)
gauss = np.sqrt(omega_c / pi) * np.exp(-omega_c * u**2)
lowest_filled, spilled_x = None, None
for percent in range(98, 79, -1):
    n_x, res_x = iterate(2e-4 * gauss, percent / 100 * sigma_c, 0.03,
                         600, exchange=True)
    total = np.sum(n_x) * h
    if total < 1e-5:
        break
    if percent == 97:
        assert res_x[-1] < 1e-3 * total
        spilled_x = total
        empty = output_density(np.zeros(points), 0.97 * sigma_c, True)
        assert np.sum(empty) == 0.0          # empty well is a solution too
    lowest_filled = percent / 100
assert spilled_x is not None and total < 1e-5
# the formula keeps the density shape fixed; the scan step is 0.01
assert abs(lowest_filled - ratio_formula) < 0.03

# --- Output -----------------------------------------------------------------
print(f"work function W: {work:.2f} hartree")
print(f"slab thickness d: {slab:.0f} bohr")
print(f"vacuum thickness w: {vac:.0f} bohr")
print(f"cell height L: {slab + vac:.0f} bohr")
print(f"surface cell area: {area:.0f} bohr^2")
print(f"classical critical sigma: {sigma_classical:.3e} bohr^-2")
print(f"critical sigma with zero point: {sigma_c:.3e} bohr^-2")
print(f"critical sigma, converted: {sigma_c / bohr_nm**2:.2f} nm^-2")
print(f"critical electrons per surface cell: {sigma_c * area:.3f}")
print(f"omega at threshold: {omega_c:.5f} hartree")
print(f"well depth at threshold: {depth_edge:.4f} hartree")
print(f"zero-point energy at threshold: {omega_c / 2:.4f} hartree")
print(f"critical sigma, finite slab well: {sigma_diag:.3e} bohr^-2")
for w, s in zip(widths, thresholds):
    print(f"critical sigma at w = {w:.0f} bohr: {s:.3e} bohr^-2")
print(f"fixed sigma: {sigma_fixed:.3f} bohr^-2")
print(f"length a = 2W/(pi sigma): {a_len:.1f} bohr")
print(f"classical critical vacuum: {w_classical:.1f} bohr")
print(f"critical vacuum with zero point: {w_crit:.1f} bohr")
print(f"critical vacuum, converted: {w_crit * bohr_nm:.2f} nm")
print(f"screening slab, inverse screening length: {screen:.1f} bohr^-1")
print(f"screening slab, plane-to-plane vacuum: {w_eff:.2f} bohr")
print(f"screening slab, computed drop: {depth_numeric:.4f} hartree")
print(f"screening slab, drop from planes: {depth_plane:.4f} hartree")
print(f"sigma past threshold: {sigma_past:.3e} bohr^-2")
print(f"bare level there: {bare_level(sigma_past, vac):.5f} hartree")
print(f"spilled density, formula: {spilled_formula:.3e} bohr^-2")
print(f"spilled density, self-consistent: {spilled:.3e} bohr^-2")
print(f"sloshing eigenvalue 1+lambda, formula: {1 + lam:.2f}")
print(f"sloshing eigenvalue, from iteration: {eigen_measured:.2f}")
print(f"largest stable linear mixing: {2 / (1 + lam):.4f}")
print(f"mixing used for growth test: {alpha_bad:.4f}")
print(f"error growth per step there: {growth:.3f}")
print(f"exchange coefficient c: {c_x:.3f} a.u.")
print(f"exchange: highest bare level with filling: {shift:.4f} hartree")
print(f"exchange: onset sigma/sigma_c, formula: {ratio_formula:.3f}")
print(f"exchange: lowest filled sigma/sigma_c, scan: {lowest_filled:.2f}")
print(f"exchange: spilled density at 0.97 sigma_c: {spilled_x:.2e} bohr^-2")
print("all good")
```

Printed output:

```
work function W: 0.15 hartree
slab thickness d: 15 bohr
vacuum thickness w: 40 bohr
cell height L: 55 bohr
surface cell area: 30 bohr^2
classical critical sigma: 3.283e-03 bohr^-2
critical sigma with zero point: 3.596e-03 bohr^-2
critical sigma, converted: 1.28 nm^-2
critical electrons per surface cell: 0.108
omega at threshold: 0.02866 hartree
well depth at threshold: 0.1643 hartree
zero-point energy at threshold: 0.0143 hartree
critical sigma, finite slab well: 3.596e-03 bohr^-2
critical sigma at w = 20 bohr: 1.003e-02 bohr^-2
critical sigma at w = 40 bohr: 3.596e-03 bohr^-2
critical sigma at w = 80 bohr: 1.484e-03 bohr^-2
critical sigma at w = 160 bohr: 6.679e-04 bohr^-2
fixed sigma: 0.002 bohr^-2
length a = 2W/(pi sigma): 47.7 bohr
classical critical vacuum: 59.7 bohr
critical vacuum with zero point: 62.7 bohr
critical vacuum, converted: 3.32 nm
screening slab, inverse screening length: 1.5 bohr^-1
screening slab, plane-to-plane vacuum: 41.33 bohr
screening slab, computed drop: 0.1757 hartree
screening slab, drop from planes: 0.1755 hartree
sigma past threshold: 3.668e-03 bohr^-2
bare level there: -0.00314 hartree
spilled density, formula: 3.165e-05 bohr^-2
spilled density, self-consistent: 3.170e-05 bohr^-2
sloshing eigenvalue 1+lambda, formula: 31.62
sloshing eigenvalue, from iteration: 31.55
largest stable linear mixing: 0.0632
mixing used for growth test: 0.0696
error growth per step there: 1.195
exchange coefficient c: 0.390 a.u.
exchange: highest bare level with filling: 0.0094 hartree
exchange: onset sigma/sigma_c, formula: 0.940
exchange: lowest filled sigma/sigma_c, scan: 0.94
exchange: spilled density at 0.97 sigma_c: 1.71e-04 bohr^-2
all good
```
